# In–O bond length at valence one half, and its use in glasses

## Question

I am checking the local structure of a computer model of amorphous indium oxide, and I want a reference In–O length from the bond-valence relation

$$
s=\exp\!\left(\frac{R_0-R}{b}\right),\qquad R_0=1.902\ \text{Å},\quad b=0.37\ \text{Å}.
$$

The exercise I am following asks for the length at which $s=1/2$. I took the logarithm and wrote $R=R_0+b\ln s$. Since $\ln(1/2)$ is negative, this makes the half-valence bond shorter than $R_0$, which looks wrong for a weaker bond. Where did the sign go?

I also don't see why one half is the value to use. And in my model the indium atoms don't all have the same number of neighbours, nor are the bonds around one atom equal. Should I still expect the In–O distances to average to the length from this exercise?

## Answer

Your suspicion about the sign is right. The length $R$ enters the exponent with a minus sign, and that sign was lost when you solved for $R$.

### Solving for the length

Here $s$ is the bond valence, a dimensionless share of the ion's formal charge that is assigned to one bond. It is not a measured charge. The parameters $R_0$ and $b$ are empirical, and I take them as you give them. Setting $R=R_0$ gives $s=e^0=1$, so $R_0$ is the length of a bond of valence one. The length $b$ sets how quickly the valence falls as the bond is stretched.

Take the natural logarithm of both sides:

$$
\ln s=\frac{R_0-R}{b}.
$$

Multiply by $b$:

$$
b\ln s=R_0-R.
$$

Now add $R$ to both sides and subtract $b\ln s$:

$$
R=R_0-b\ln s. \tag{1}
$$

No two lengths give the same $s$, because the exponential decreases steadily as $R$ grows. For $s=1/2$ we have $\ln(1/2)=-\ln 2$, and the two minus signs combine:

$$
R=R_0+b\ln 2.
$$

With the numbers,

$$
\begin{aligned}
R&=1.902\ \text{Å}+(0.37\ \text{Å})(0.6931)\\
&=1.902\ \text{Å}+0.2565\ \text{Å}\\
&=2.1585\ \text{Å}\approx 2.16\ \text{Å},
\end{aligned}
$$

or 0.216 nm. Finding the root of $s(R)=1/2$ numerically, without using the logarithmic formula, gives the same length; see the numerical output.

The quantity $b\ln 2$ has a simple meaning. Stretching any bond by this amount, whatever its starting length, halves its valence in this model, because

$$
s(R+b\ln2)=s(R)\,e^{-\ln2}=\frac{s(R)}{2}.
$$

The bond you want is one such halving away from the bond of valence one.

### How firmly the length is fixed

Differentiating equation (1) gives

$$
\frac{dR}{ds}=-\frac{b}{s}.
$$

At $s=1/2$ this is $-0.74$ Å per unit of valence. Turned around, a small stretch $\Delta R$ changes the valence by

$$
\Delta s\approx-\frac{\Delta R}{0.74\ \text{Å}}.
$$

For $\Delta R=0.01$ Å the estimate is $\Delta s\approx-0.0135$. The full exponential gives $s=0.4867$ after the stretch, a change of $-0.0133$. The linear estimate is slightly too large in size because the exponential flattens as the bond gets longer.

Rounding the length to 2.16 Å therefore does little harm. At that length $s=0.498$, and six such bonds add up to 2.988 instead of 3, a shortfall of about 0.4% relative to 3.

The parameters matter more than this rounding. From $R=R_0+b\ln2$, small changes in them give

$$
\Delta R=\Delta R_0+(\ln 2)\,\Delta b.
$$

A change of 0.01 Å in $R_0$ moves the answer by 0.01 Å, and the same change in $b$ moves it by about 0.007 Å. Further decimals in the length would say nothing about the material.

### Why one half

The value comes from a second empirical rule, the valence-sum rule: the valences of the bonds around an ion add up to the size of its formal charge. For In³⁺ with $N$ equal bonds,

$$
Ns=3,\qquad s=\frac{3}{N}.
$$

Six equal bonds give $s=1/2$. The length found above is thus the bond length that the two rules assign to an indium with six equal bonds.

The oxygen side is consistent with this. Suppose that the material has the composition In₂O₃ and that all the bonds counted join indium to oxygen. Each bond has one indium end and one oxygen end, so counting the bonds of one formula unit from either side must give the same number:

$$
2N_{\text{In}}=3N_{\text{O}},
$$

where $N_{\text{In}}$ and $N_{\text{O}}$ are average coordination numbers. For $N_{\text{In}}=6$ this gives $N_{\text{O}}=4$. Four bonds of valence one half add up to 2, the size of the formal charge of O²⁻.

### Indium with a different number of neighbours

Put $s=3/N$ into equation (1):

$$
R_N=R_0-b\ln\frac{3}{N}=R_0+b\ln\frac{N}{3}. \tag{2}
$$

The last step uses $-\ln(3/N)=\ln(N/3)$. Two values of $N$ check the formula. For $N=3$ each bond has valence one and $R_3=R_0$. For $N=6$ we recover $R_0+b\ln2$.

A fivefold indium with equal bonds has $s=3/5=0.6$ and

$$
R_5=1.902\ \text{Å}+(0.37\ \text{Å})\ln\frac{5}{3}=2.091\ \text{Å}.
$$

The difference from the sixfold site does not contain $R_0$:

$$
R_6-R_5=b\left(\ln\frac63-\ln\frac53\right)=b\ln\frac65=0.067\ \text{Å}.
$$

With fewer neighbours, each bond has to carry a larger share of the same charge, and in this model a larger share means a shorter bond. So 2.16 Å is not the right target for every indium in your model. If a fivefold indium had all its bonds at the half-valence length, its valence sum would be $5\times\tfrac12=2.5$, well short of 3. The sum rule would call that atom underbonded, even though each distance looks normal for a sixfold site.

### Unequal bonds around one indium

Now keep six neighbours but let the lengths differ. Write

$$
R_i=m+d_i,\qquad \sum_{i=1}^{6}d_i=0,
$$

so that $m$ is the mean length and the $d_i$ are the deviations from it. The valence-sum rule requires

$$
3=\sum_{i=1}^{6}\exp\!\left(\frac{R_0-m-d_i}{b}\right)
=\exp\!\left(\frac{R_0-m}{b}\right)\sum_{i=1}^{6}e^{-d_i/b}.
$$

The first factor could be taken out because it is the same for every bond. Define the average

$$
A=\frac16\sum_{i=1}^{6}e^{-d_i/b}.
$$

Then the sum is $6A$, and dividing by it gives

$$
\exp\!\left(\frac{R_0-m}{b}\right)=\frac{3}{6A}=\frac{1}{2A}.
$$

Take the logarithm, $(R_0-m)/b=-\ln2-\ln A$, and solve for $m$:

$$
m=R_0+b\ln2+b\ln A=R_6+b\ln A. \tag{3}
$$

The sign of the last term follows from the inequality $e^x\ge1+x$, in which equality holds only at $x=0$. Use it with $x=-d_i/b$ and average over the six bonds:

$$
A\ge1-\frac{1}{6b}\sum_{i=1}^{6}d_i=1.
$$

The sum vanishes by the definition of $m$. Hence $\ln A\ge0$ and $m\ge R_6$, with equality only if all six bonds are equal. At fixed coordination and fixed valence sum, unequal bonds raise the mean length. The reason is the curvature of the exponential: shortening a bond by some amount adds more valence than lengthening an equal bond by the same amount removes. The whole shell must then expand to bring the sum back to 3.

### A split shell with numbers

Let three bonds be shorter than the mean by $\delta$ and three longer by $\delta$. Then

$$
A=\frac{3e^{\delta/b}+3e^{-\delta/b}}{6}=\cosh\frac{\delta}{b},
\qquad
m=R_6+b\ln\cosh\frac{\delta}{b}. \tag{4}
$$

I choose $\delta=0.10$ Å for illustration; it is not taken from a simulated glass. With $\delta/b=0.270$, equation (4) gives a rise of 0.0134 Å, so the mean length is 2.172 Å. The two groups of bonds are:

- short bonds: 2.072 Å, valence 0.632 each;
- long bonds: 2.272 Å, valence 0.368 each.

The sum is $3(0.632+0.368)=3$, as required. The valences differ from one half by about 26% of that value, while the mean length has moved by only about 0.6%. The mean length is therefore a poor indicator of how distorted this site is.

For small $\delta/b$ there is a simpler formula. Let $x=\delta/b\ge0$. The derivative of $\tanh x$ is $1-\tanh^2x$, which is at most 1, so integrating from zero gives $\tanh x\le x$. It follows that $1-\tanh^2x\ge1-x^2$, and integrating this from zero gives

$$
x-\frac{x^3}{3}\le\tanh x\le x.
$$

Since $\tanh x$ is the derivative of $\ln\cosh x$, one more integration from zero gives

$$
\frac{x^2}{2}-\frac{x^4}{12}\le\ln\cosh x\le\frac{x^2}{2}.
$$

Multiplying by $b$ and restoring $x=\delta/b$, we obtain

$$
m-R_6\approx\frac{\delta^2}{2b},
$$

which is too large by at most $\delta^4/(12b^3)$. In the example the approximation gives 0.0135 Å. Its excess over the full result is 0.000161 Å, just below the bound of 0.000165 Å; the extra digits serve only to compare the two formulas.

The opposite limit is also instructive. For $\delta\gg b$, the term $e^{-\delta/b}$ in the hyperbolic cosine is negligible, so $\ln\cosh(\delta/b)\approx\delta/b-\ln2$ and

$$
m\approx R_6+\delta-b\ln2=R_0+\delta.
$$

The short bonds then have length $m-\delta\approx R_0$ and valence close to one. Three bonds carry nearly all the charge, and the other three hardly count. Calling such an indium sixfold would be a matter of where the neighbour cutoff was placed, not of bonding in this model.

### What to compare in your structure

Your In–O distances need not average to 2.16 Å. Two effects are at work. By equation (2), regular sites with fewer than six neighbours have shorter bonds, and those with more than six have longer ones. Unequal lengths at fixed coordination and fixed valence sum raise the mean. In the examples above, going from six neighbours to five lowers the length by 0.067 Å, while the chosen split raises the mean by 0.013 Å.

The two effects can even cancel. The derivation of equation (3) works for any $N$, with $R_6$ replaced by $R_N$ and $A$ by the average over $N$ bonds. If a given pattern of unequal deviations is scaled up from zero, $A$ starts at one and grows without limit, because at least one deviation is negative. A sufficiently distorted fivefold site can therefore have the same mean length as a regular sixfold one. A mean near 2.16 Å does not by itself establish sixfold coordination.

It is more informative to add up the valences around each indium,

$$
V=\sum_i\exp\!\left(\frac{R_0-R_i}{b}\right),
$$

and compare $V$ with 3, alongside the coordination number and the spread of lengths. Evaluate the exponential for each bond before adding. Inserting the mean length instead gives $N\exp[(R_0-m)/b]=V/A$, which is too small whenever the bonds are unequal.

A value of $V$ away from 3 marks a site worth inspecting, but it does not say what is wrong there. The sum rule is empirical, and a site in a disordered network need not satisfy it closely. The formal charge of 3 may also be the wrong target near a missing oxygen or an In–In contact, where the assumptions behind the bond count fail too. The relation uses distances alone; it contains no bond angles, no electronic structure and no thermal motion. It gives a reference length and a consistency check, not a prediction of the glass structure.

## Computed values

```
R0 = 1.902 angstrom
b = 0.37 angstrom
target valence = 0.5 (dimensionless)
ln 2 = 0.693147 (dimensionless)
b ln 2 = 0.256464 angstrom
length from root finding = 2.158464 angstrom
length from formula = 2.158464 angstrom
rounded length = 2.16 angstrom
valence at rounded length = 0.49793 (dimensionless)
sum of six at rounded length = 2.9876 (dimensionless)
dR/ds, numerical = -0.74000 angstrom
dR/ds, formula = -0.74000 angstrom
chosen stretch = 0.01 angstrom
valence after stretch = 0.48667 (dimensionless)
mean oxygen coordination = 4.0 (dimensionless)
oxygen valence sum = 2.0000 (dimensionless)
regular site, N = 5: valence per bond = 0.6000 (dimensionless)
regular site, N = 5: length = 2.09101 angstrom
regular site, N = 6: valence per bond = 0.5000 (dimensionless)
regular site, N = 6: length = 2.15846 angstrom
length difference, N = 6 minus N = 5: 0.06746 angstrom
chosen split delta = 0.10 angstrom
split site: short bond = 2.07182 angstrom
split site: long bond = 2.27182 angstrom
split site: short-bond valence = 0.63194 (dimensionless)
split site: long-bond valence = 0.36806 (dimensionless)
split site: mean length = 2.17182 angstrom
split site: rise of mean = 0.013352 angstrom
rise from delta^2/(2b) = 0.013514 angstrom
excess of approximation = 0.000161 angstrom
bound on excess = 0.000165 angstrom
random shells tested = 200 (count)
smallest rise in random shells = 0.000406 angstrom
```
